# Square law for radiation-induced threshold shift in gate oxides: verification in Python

```python
# Result under test: uniform ionisation of a gate oxide, followed by capture of
# a fixed fraction f of the holes in a thin layer (width w) next to silicon,
# shifts the threshold voltage by
#     dV = -(q G f t^2 / eps) * (1 - w/t + c w^2/t^2),
# so dV is proportional to t^2 when w << t.
# t: oxide thickness; G: escaped pairs per volume; eps: oxide permittivity;
# kappa: hole capture probability per length in the layer, f = 1-exp(-kappa w);
# c: number of order one that depends on f only.
# Gate at x = 0, silicon at x = t. Lengths in nm, densities in cm^-3.
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
eps = 3.9 * const.epsilon_0 / 100          # F/cm
eps_si = 11.7 * const.epsilon_0 / 100      # F/cm
DX = 0.1                                   # nm, cell width

# Rough typical values for thermal SiO2 under gamma rays, and chosen inputs
mass_density = 2.2e-3      # kg/cm^3
pair_energy = 17.0         # eV
dose_krad = 10.0
exposure_time = 1000.0     # s
field = 1.0                # MV/cm
yield_field = 0.5          # MV/cm, in Y = E/(E + yield_field)
w = 5.0                    # nm
f = 0.10
hole_cross_section = 3e-14       # cm^2
electron_cross_section = 1e-12   # cm^2, generous
kappa = -np.log(1 - f) / w       # 1/nm
trap_density = kappa * 1e7 / hole_cross_section   # cm^-3


def escape_yield(e_field):
    return e_field / (e_field + yield_field)


pairs_per_krad = mass_density * 10.0 / (pair_energy * q)  # 1 krad = 10 J/kg
G = pairs_per_krad * dose_krad * escape_yield(field)


def simulate(t, layer=w, rate=kappa, escaped=G, traps=np.inf, pulse=200):
    """Drift holes cell by cell towards silicon and catch them in the layer."""
    n = round(t / DX)
    path = np.zeros(n)
    path[n - round(layer / DX):] = rate * DX / 2
    free, trapped = np.zeros(n), np.zeros(n)
    for step in range(pulse + n + 1):
        if step < pulse:
            free += escaped / pulse
        for half in (0, 1):
            caught = free * -np.expm1(-path * (1 - trapped / traps))
            free -= caught
            trapped += caught
            if half == 0:                  # cross into the next cell
                free[1:] = free[:-1].copy()
                free[0] = 0.0
    return trapped


def centres(n):
    return (np.arange(n) + 0.5) * DX


def moment(n_trapped):
    """Integral of x n dx, in 1/cm."""
    return np.sum(centres(len(n_trapped)) * n_trapped) * DX * 1e-14


def threshold(n_trapped):
    """Gate voltage (zero flat-band offset) that brings p-type silicon to
    threshold, from a finite-difference solution of Poisson's equation."""
    n = len(n_trapped)
    h = DX * 1e-7
    acceptors, n_intrinsic = 1e17, 1e10
    psi = 2 * const.k * 300 / q * np.log(acceptors / n_intrinsic)
    depletion = np.sqrt(2 * q * eps_si * acceptors * psi)
    rho = q * n_trapped
    bands = np.zeros((3, n - 1))
    bands[0, 1:], bands[1], bands[2, :-1] = -1, 2, -1

    def mismatch(v_gate):
        rhs = 0.5 * (rho[1:] + rho[:-1]) * h**2 / eps
        rhs[0] += v_gate
        rhs[-1] += psi
        phi = solve_banded((1, 1), bands, rhs)
        field_si = (phi[-1] - psi) / h + rho[-1] * h / (2 * eps)
        return eps * field_si / depletion - 1

    return brentq(mismatch, -50, 50, xtol=1e-12)


def bracket_c():
    lam = kappa * w
    return (0.5 - (f - lam * (1 - f)) / lam**2) / f


def leading_shift(t):
    return -q * G * f * (t * 1e-7)**2 / eps


def full_shift(t):
    u = w / t
    return leading_shift(t) * (1 - u + bracket_c() * u**2)


def exponent(quantity, t):
    """Local power of t, from thicknesses 4 % below and above t."""
    return np.log(quantity(1.04 * t) / quantity(0.96 * t)) / np.log(1.04 / 0.96)


print(f"Pairs per dose: {pairs_per_krad:.3e} cm^-3 per krad")
print(f"Dose: {dose_krad:.0f} krad in {exposure_time:.0f} s")
print(f"Oxide field: {field:.1f} MV/cm; escape yield: {escape_yield(field):.3f}")
print(f"Pair energy: {pair_energy:.0f} eV; density: {mass_density*1e3:.1f} g/cm^3")
print(f"Escaped pairs G: {G:.3e} cm^-3")
print(f"Layer width: {w:.1f} nm; captured fraction f: {f:.2f}")
print(f"Capture probability kappa: {kappa:.5f} nm^-1; c: {bracket_c():.4f}")

# Trapped charge and threshold shift for three thicknesses
shifts = {}
for t in (25.0, 50.0, 100.0):
    profile = simulate(t)
    sheet = profile.sum() * DX * 1e-7
    sheet_formula = G * 1e-7 * (f * (t - w) + w - f / kappa)
    assert abs(sheet / sheet_formula - 1) < 1e-4
    shift = threshold(profile) - threshold(np.zeros_like(profile))
    assert abs(shift / (-q * moment(profile) / eps) - 1) < 1e-6
    assert abs(shift / full_shift(t) - 1) < 1e-4
    shifts[t] = shift
    print(f"t = {t:.0f} nm: trapped holes {sheet:.3e} cm^-2, "
          f"simulated shift {1e3*shift:.2f} mV")
    print(f"   square law {1e3*leading_shift(t):.2f} mV, "
          f"full formula {1e3*full_shift(t):.2f} mV")
print(f"Shift ratio 50/25 nm: {shifts[50.0]/shifts[25.0]:.3f}")
print(f"Shift ratio 100/50 nm: {shifts[100.0]/shifts[50.0]:.3f}")

# Exponent of the thickness law
u = w / 50
exponent_formula = (2 - u) / (1 - u + bracket_c() * u**2)
exponent_50 = exponent(lambda t: moment(simulate(t)), 50)
exponent_400 = exponent(lambda t: moment(simulate(t)), 400)
assert abs(exponent_50 - exponent_formula) < 2e-3
assert abs(exponent_400 - 2) < 0.02
print(f"Exponent at 50 nm: simulated {exponent_50:.3f}, "
      f"formula {exponent_formula:.3f}")
print(f"Exponent at 400 nm: {exponent_400:.3f}")


# Contrast: traps near the gate (mirror image), and weak traps everywhere
def gate_side_moment(t):
    return moment(simulate(t)[::-1])


exponent_gate = exponent(gate_side_moment, 400)
exponent_bulk = exponent(lambda t: moment(simulate(t, layer=t, rate=1e-5)), 50)
assert abs(exponent_gate - 1) < 0.02
assert abs(exponent_bulk - 3) < 0.01
print(f"Exponent, trapping near gate (400 nm): {exponent_gate:.3f}")
print(f"Exponent, weak trapping in whole oxide (50 nm): {exponent_bulk:.3f}")


# Contrast: fixed gate voltage, so the field falls as 1/t
def fixed_voltage_moment(t, capture_varies):
    e_field = field * 50 / t
    escaped = G * escape_yield(e_field) / escape_yield(field)
    rate = kappa * (e_field / field)**-0.5 if capture_varies else kappa
    return moment(simulate(t, rate=rate, escaped=escaped))


exponent_yield = exponent(lambda t: fixed_voltage_moment(t, False), 50)
exponent_both = exponent(lambda t: fixed_voltage_moment(t, True), 50)
yield_term = -yield_field / (field + yield_field)
capture_term = 0.5 * kappa * w * (1 - f) / f
assert abs(exponent_yield - exponent_50 - yield_term) < 0.01
assert abs(exponent_both - exponent_50 - yield_term - capture_term) < 0.01
print(f"Fixed voltage, 50 nm, yield varies: exponent {exponent_yield:.3f}")
print(f"   and capture varies as field^-1/2: exponent {exponent_both:.3f}")
print(f"   predicted changes: yield {yield_term:.3f}, capture {capture_term:.3f}")

# Trap filling
base = simulate(50)
base_sheet = base.sum() * DX * 1e-7
filled = simulate(50, traps=trap_density)
filling_loss = 1 - moment(filled) / moment(base)
assert 0 < filling_loss < 0.02


def filling_exponent(dose_factor):
    return exponent(lambda t: moment(simulate(
        t, escaped=G * dose_factor, traps=trap_density)), 50)


exponent_mrad, exponent_full = filling_exponent(100), filling_exponent(1e4)
assert exponent_full < 1.1 and exponent_full < exponent_mrad < exponent_50
print(f"Trap sheet density: {trap_density*w*1e-7:.2e} cm^-2 "
      f"(hole cross-section {hole_cross_section:.0e} cm^2)")
print(f"Shift lost by trap filling, 50 nm: {100*filling_loss:.2f} %")
print(f"Exponent with filling only, {dose_krad*100/1e3:.0f} Mrad: "
      f"{exponent_mrad:.3f}")
print(f"Exponent with filling only, {dose_krad*1e4/1e3:.0f} Mrad: "
      f"{exponent_full:.3f}")

# Holes frozen where they were made (low temperature)
uniform = np.full(500, G)
frozen = threshold(uniform) - threshold(0 * uniform)
assert abs(frozen / (-q * G * (50e-7)**2 / (2 * eps)) - 1) < 1e-6
print(f"Frozen uniform holes, 50 nm: shift {1e3*frozen:.1f} mV")

# Tunnel neutralisation: electrons from the silicon valence band clear the
# trapped holes out to a depth that grows with the logarithm of time
barrier, tunnel_mass, attempt_rate = 4.2, 0.5, 1e13
decay = np.sqrt(2 * tunnel_mass * const.m_e * barrier * q) / const.hbar * 1e-9
clear_depth = np.log(attempt_rate * exposure_time) / (2 * decay)


def cleared_moment(t):
    profile = simulate(t)
    left_edges = np.arange(len(profile)) * DX
    return moment(profile * np.clip((t - clear_depth - left_edges) / DX, 0, 1))


kept = cleared_moment(50) / moment(base)
cleared_50, cleared_400 = exponent(cleared_moment, 50), exponent(cleared_moment, 400)
assert 0 < kept < 1 and abs(cleared_400 - 2) < 0.03
print(f"Tunnelling: barrier {barrier:.1f} eV, mass {tunnel_mass:.1f} m_e, "
      f"attempt rate {attempt_rate:.0e} s^-1")
print(f"Depth cleared in {exposure_time:.0f} s: {clear_depth:.2f} nm; "
      f"both faces: {2*clear_depth:.2f} nm")
print(f"Part of shift left after clearing, 50 nm: {100*kept:.1f} %")
print(f"Exponent after clearing: {cleared_50:.3f} (50 nm), "
      f"{cleared_400:.3f} (400 nm)")

# Sizes of other neglected effects, 50 nm oxide
charge_field = q * base_sheet / eps / 1e6
recapture = G * w * 1e-7 * electron_cross_section
transit_time = 1.0
in_transit = transit_time / exposure_time / f
interface_sheet = 1e10
interface_shift = q * interface_sheet * 50e-7 / eps
fn_field = (4 * np.sqrt(2 * 0.42 * const.m_e) * (3.1 * q)**1.5
            / (3 * q * const.hbar)) / 1e8
print(f"Field step of trapped charge: {charge_field:.4f} MV/cm")
print(f"Electron capture by trapped holes, upper size: {100*recapture:.2f} % "
      f"(cross-section {electron_cross_section:.0e} cm^2)")
print(f"Holes in transit, if all cross within {transit_time:.0f} s (no slow tail): at most "
      f"{100*in_transit:.2f} % of leading shift")
print(f"Interface traps, {interface_sheet:.0e} cm^-2 charged: "
      f"{1e3*interface_shift:.1f} mV in size")
print(f"Fowler-Nordheim factor: exp(-{fn_field/field:.0f}) at {field:.1f} MV/cm")
print("no test failed")
```

Output:

```
Pairs per dose: 8.077e+15 cm^-3 per krad
Dose: 10 krad in 1000 s
Oxide field: 1.0 MV/cm; escape yield: 0.667
Pair energy: 17 eV; density: 2.2 g/cm^3
Escaped pairs G: 5.385e+16 cm^-3
Layer width: 5.0 nm; captured fraction f: 0.10
Capture probability kappa: 0.02107 nm^-1; c: 0.3377
t = 25 nm: trapped holes 1.214e+10 cm^-2, simulated shift -12.70 mV
   square law -15.62 mV, full formula -12.70 mV
t = 50 nm: trapped holes 2.560e+10 cm^-2, simulated shift -56.43 mV
   square law -62.46 mV, full formula -56.43 mV
t = 100 nm: trapped holes 5.253e+10 cm^-2, simulated shift -237.56 mV
   square law -249.84 mV, full formula -237.56 mV
Shift ratio 50/25 nm: 4.442
Shift ratio 100/50 nm: 4.210
Exponent at 50 nm: simulated 2.103, formula 2.103
Exponent at 400 nm: 2.013
Exponent, trapping near gate (400 nm): 1.008
Exponent, weak trapping in whole oxide (50 nm): 3.000
Fixed voltage, 50 nm, yield varies: exponent 1.770
   and capture varies as field^-1/2: exponent 2.244
   predicted changes: yield -0.333, capture 0.474
Trap sheet density: 3.51e+12 cm^-2 (hole cross-section 3e-14 cm^2)
Shift lost by trap filling, 50 nm: 0.34 %
Exponent with filling only, 1 Mrad: 1.771
Exponent with filling only, 100 Mrad: 1.053
Frozen uniform holes, 50 nm: shift -312.3 mV
Tunnelling: barrier 4.2 eV, mass 0.5 m_e, attempt rate 1e+13 s^-1
Depth cleared in 1000 s: 2.48 nm; both faces: 4.96 nm
Part of shift left after clearing, 50 nm: 49.0 %
Exponent after clearing: 2.161 (50 nm), 2.019 (400 nm)
Field step of trapped charge: 0.0119 MV/cm
Electron capture by trapped holes, upper size: 2.69 % (cross-section 1e-12 cm^2)
Holes in transit, if all cross within 1 s (no slow tail): at most 1.00 % of leading shift
Interface traps, 1e+10 cm^-2 charged: 23.2 mV in size
Fowler-Nordheim factor: exp(-242) at 1.0 MV/cm
no test failed
```
